# Wannier-centre shift and electronic Born charge in a Rice-Mele chain: a program that tests the result

```python
"""Wannier-centre shift in a Rice-Mele chain with length-dependent hopping.

Result under test: moving sublattice B by u shifts the centre w of the filled
lower band at the rate dw/du = N_B + g at u = 0, with
  N_B = 1/2 + K(-n)/pi,  g = a*alpha/(2 pi t0) * (E(-n) - K(-n)),
  n = 4 t0^2/Delta^2,    g -> a*alpha/(pi*Delta) for Delta << 2 t0.
a: period; t0: hopping at bond length a/2; alpha = -dt/dl there;
+Delta, -Delta: energies of sites A, B; K, E: complete elliptic integrals.
N_B is the weight on B, g the transfer caused by the change of hopping.
The origin is the rest position of B. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk

A = 0.25          # period, nm
T0 = 2.5          # hopping at equal spacing, eV
ALPHA = 40.0      # loss of hopping per bond stretch, eV/nm
DELTA = 1.5       # staggered potential, eV
SPRING = 2100.0   # bare stiffness of one bond, eV/nm^2
V_EX = 1.0        # nearest-neighbour repulsion in the exchange term, eV
D2 = 0.1          # half difference of second-neighbour hoppings, eV
TEMP = 300.0      # K
MASS_CH, MASS_N = 13.0, 14.0   # atomic mass units


def linear_hop(length):
    return T0 - ALPHA * (length - A / 2)


def exponential_hop(length):
    return T0 * np.exp(-ALPHA * (length - A / 2) / T0)


def constant_hop(length):
    return T0


def lower_band(xa, xb, t1, t2, delta, d2=0.0, nk=20000):
    """Numerical lower band; t1 joins A to B in a cell, t2 B to the next A."""
    k = 2 * np.pi / A * np.arange(nk) / nk
    h = np.zeros((nk, 2, 2), dtype=complex)
    h[:, 0, 0] = delta + 2 * d2 * np.cos(k * A)
    h[:, 1, 1] = -h[:, 0, 0]
    h[:, 0, 1] = (-t1 * np.exp(1j * k * (xb - xa))
                  - t2 * np.exp(1j * k * (xb - xa - A)))
    h[:, 1, 0] = h[:, 0, 1].conj()
    energy, vec = np.linalg.eigh(h)
    return k, energy[:, 0], vec[:, :, 0]


def berry_centre(xa, xb, t1, t2, delta, d2=0.0, nk=20000):
    """Centre from the discretized Berry phase, and the weight on B."""
    _, _, v = lower_band(xa, xb, t1, t2, delta, d2, nk)
    following = np.roll(v, -1, axis=0)
    following[-1] = np.exp(-2j * np.pi * np.array([xa, xb]) / A) * v[0]
    links = np.sum(v.conj() * following, axis=1)
    phase = np.angle(np.prod(links / np.abs(links)))
    return -A * phase / (2 * np.pi), np.mean(np.abs(v[:, 1])**2)


def berry_slope(delta, hop=linear_hop, move_a=0.0, move_b=1.0,
                delta_rate=0.0, d2=0.0):
    """Finite-difference dw/du from Berry phases, and the weight on B."""
    step = 1e-3 * abs(delta) / ALPHA
    # Put the site of low energy at zero to stay away from the phase cut.
    xa0, xb0 = (-A / 2, 0.0) if delta > 0 else (0.0, A / 2)
    centres = []
    for s in (step, -step):
        xa, xb = xa0 + move_a * s, xb0 + move_b * s
        w, weight = berry_centre(xa, xb, hop(xb - xa), hop(A - xb + xa),
                                 delta + delta_rate * s, d2)
        centres.append(w)
    return (centres[0] - centres[1]) / (2 * step), weight


def formula_parts(delta):
    n = 4 * T0**2 / delta**2
    weight = 0.5 + ellipk(-n) / np.pi
    transfer = A * ALPHA / (2 * np.pi * T0) * (ellipe(-n) - ellipk(-n))
    return weight, transfer


def formula_centre(u, delta, nk=4000):
    """Zone-average formula for the centre at finite u, linear hopping."""
    ka = 2 * np.pi * np.arange(nk) / nk
    t1, t2 = linear_hop(A / 2 + u), linear_hop(A / 2 - u)
    e = np.sqrt(delta**2 + t1**2 + t2**2 + 2 * t1 * t2 * np.cos(ka))
    weight = 0.5 * (1 + np.mean(delta / e))
    return u * weight + A / 4 * (t2**2 - t1**2) * np.mean(1 / (e * (e + delta)))


def open_chain_centre(u, delta, cells=120):
    """Middle eigenvalue of the projected position operator, modulo a."""
    t1, t2 = linear_hop(A / 2 + u), linear_hop(A / 2 - u)
    hops = np.full(2 * cells - 1, -t1)
    hops[1::2] = -t2
    h = np.diag(np.tile([delta, -delta], cells))
    h = h + np.diag(hops, 1) + np.diag(hops, -1)
    x = np.repeat(np.arange(cells) * A, 2) + np.tile([-A / 2, u], cells)
    occupied = np.linalg.eigh(h)[1][:, :cells]
    centres = np.linalg.eigvalsh(occupied.T @ (x[:, None] * occupied))
    w = centres[cells // 2]
    return w - A * round(w / A)


def bond_susceptibility(delta, nk=4000):
    """S: zone average of sin^2(ka/2)/E at u = 0, in 1/eV."""
    half = np.pi * np.arange(nk) / nk
    return np.mean(np.sin(half)**2
                   / np.sqrt(delta**2 + 4 * T0**2 * np.cos(half)**2))


def bond_orders(t1, t2, delta):
    """Bond orders per spin from numerical eigenvectors."""
    k, _, v = lower_band(-A / 2, 0.0, t1, t2, delta, nk=2000)
    pair = v[:, 0].conj() * v[:, 1]
    return (np.mean(pair * np.exp(1j * k * A / 2)).real,
            np.mean(pair * np.exp(-1j * k * A / 2)).real)


# Elliptic formulas against Berry phases, over a wide range of Delta.
table = []
for d in (3.0, 1.5, 1.0, 0.5, 0.25, 0.1):
    slope, weight = berry_slope(d)
    n_b, g = formula_parts(d)
    assert abs(weight - n_b) < 1e-6
    assert abs(slope - n_b - g) < 1e-4 * slope
    table.append((d, n_b, g, A * ALPHA / (np.pi * d), slope))

# Small-Delta law with its first correction.
d = 0.25
slope, weight = berry_slope(d)
ratio = (slope - weight) * np.pi * d / (A * ALPHA)
correction = d**2 / (4 * T0**2) * (0.5 * np.log(8 * T0 / d) - 0.25)
assert abs((1 - ratio) - correction) < 0.02 * correction

# Causes of dw/du at u = 0: frozen hopping leaves only N_B; of t(l) only the
# value t0 and the slope at l = a/2 matter.
n_b, g = formula_parts(DELTA)
assert abs(berry_slope(DELTA, hop=constant_hop)[0] - n_b) < 1e-5
assert abs(berry_slope(DELTA, hop=exponential_hop)[0] - n_b - g) < 1e-4
assert abs(berry_slope(DELTA, delta_rate=30.0)[0] - n_b - g) < 1e-4
slope_a = berry_slope(DELTA, move_a=1.0, move_b=0.0)[0]
slope_b = berry_slope(DELTA)[0]
assert abs(slope_a - (1 - n_b - g)) < 1e-4
reversed_slope, reversed_weight = berry_slope(-DELTA)
assert abs(reversed_slope - reversed_weight + g) < 1e-4

# Finite displacement: zone-average formula against two numerical roads.
for u in (0.001, 0.01, -0.02):
    w_formula = formula_centre(u, DELTA)
    w_berry = berry_centre(-A / 2, u, linear_hop(A / 2 + u),
                           linear_hop(A / 2 - u), DELTA)[0]
    assert abs(w_formula - w_berry) < 1e-7
    assert abs(w_formula - open_chain_centre(u, DELTA)) < 1e-6

# Saturation law near the gap minimum; lattice corrections are below 0.5 %.
saturation = []
d = 0.05
for x in (0.5, 1.0, 3.0):
    u = x * d / (2 * ALPHA)
    w, weight = berry_centre(-A / 2, u, linear_hop(A / 2 + u),
                             linear_hop(A / 2 - u), d)
    law = A / (2 * np.pi) * np.arctan(x)
    assert abs(w - u * weight - law) < 5e-3 * law
    saturation.append((x, w - u * weight, law))

# Electronic softening of the stiffness against band-energy differences, for
# linear hopping; a curvature of t(l) would change the stiffness strongly.
s_bond = bond_susceptibility(DELTA)
softening = 8 * ALPHA**2 * s_bond
h_u = 2e-4
band_energy = [2 * np.mean(lower_band(-A / 2, u, linear_hop(A / 2 + u),
                                      linear_hop(A / 2 - u), DELTA,
                                      nk=4000)[1]) for u in (-h_u, 0.0, h_u)]
curvature = (band_energy[0] - 2 * band_energy[1] + band_energy[2]) / h_u**2
assert abs(curvature + softening) < 1e-3 * softening

# Exchange: enhancement formula against a self-consistent iteration.
enhancement = 1 / (1 - V_EX * s_bond)
u = 1e-4
p0 = bond_orders(T0, T0, DELTA)[0]
t1, t2 = linear_hop(A / 2 + u), linear_hop(A / 2 - u)
for _ in range(30):
    p1, p2 = bond_orders(t1, t2, DELTA)
    t1 = linear_hop(A / 2 + u) + V_EX * (p1 - p0)
    t2 = linear_hop(A / 2 - u) + V_EX * (p2 - p0)
assert abs((t2 - t1) / (2 * ALPHA * u) - enhancement) < 1e-3
w_ex, weight_ex = berry_centre(-A / 2, u, t1, t2, DELTA)
assert abs((w_ex / u - weight_ex) / g - enhancement) < 1e-3


def net_stiffness(delta, v):
    s = bond_susceptibility(delta)
    return 2 * SPRING - 8 * ALPHA**2 * s / (1 - v * s)


critical = brentq(net_stiffness, 0.2, 3.0, args=(0.0,))
critical_ex = brentq(net_stiffness, 0.2, 3.0, args=(V_EX,))

# Other neglected effects for the numbers of the example.
slope_d2, weight_d2 = berry_slope(DELTA, d2=D2)
stiffness = net_stiffness(DELTA, 0.0)
assert stiffness > 0
stiffness_si = stiffness * const.e / 1e-18
mu = MASS_CH * MASS_N / (MASS_CH + MASS_N) * const.atomic_mass
sigma = np.sqrt(const.hbar / (2 * np.sqrt(stiffness_si * mu))) * 1e9
grid = np.linspace(-6 * sigma, 6 * sigma, 241)
gauss = np.exp(-grid**2 / (2 * sigma**2))
gauss /= gauss.sum()
centres = np.array([formula_centre(x, DELTA) for x in grid])
slope_zero_point = np.sum(gauss * grid * centres) / sigma**2
kt = const.k * TEMP / const.e
thermal = 1 / (np.exp(DELTA / kt) + 1)

print(f"Period a = {A:.3f} nm; hopping t0 = {T0:.2f} eV")
print(f"Hopping slope alpha = {ALPHA:.1f} eV/nm; Delta = {DELTA:.2f} eV")
print(f"Elliptic parameter n = {4 * T0**2 / DELTA**2:.4f}")
print(f"K(-n) = {ellipk(-4 * T0**2 / DELTA**2):.5f}, "
      f"E(-n) = {ellipe(-4 * T0**2 / DELTA**2):.5f}")
print(f"Smallest gap 2 Delta = {2 * DELTA:.2f} eV")
print(f"Weight on B, N_B = {n_b:.4f}")
print(f"Transfer part g = {g:.4f}")
print(f"Small-Delta limit of g = {A * ALPHA / (np.pi * DELTA):.4f}")
print(f"dw/du for B: formula {n_b + g:.4f}, Berry phase {slope_b:.4f}")
print(f"dw/du for A: Berry phase {slope_a:.4f}")
print(f"Electronic Born charge of B = {-2 * (n_b + g):.3f} e")
print(f"Total Born charge of B, cores +1 = {1 - 2 * (n_b + g):.3f} e")
print(f"Shift for u = 0.001 nm: {formula_centre(0.001, DELTA):.6f} nm")
print(f"Open-chain shift, same u: {open_chain_centre(0.001, DELTA):.6f} nm")
print(f"Linear-range scale Delta/(2 alpha) = {DELTA / (2 * ALPHA):.5f} nm")
print("Delta (eV), N_B, g, a alpha/(pi Delta), dw/du from Berry phase:")
for row in table:
    print("  %.2f  %.4f  %.4f  %.4f  %.4f" % row)
print(f"At Delta = 0.25 eV: 1 - g/limit = {1 - ratio:.6f}, "
      f"log formula {correction:.6f}")
print("Delta = 0.05 eV: 2 alpha u/Delta, transfer shift, arctan law (nm):")
for row in saturation:
    print("  %.1f  %.5f  %.5f" % row)
print(f"Saturation value a/4 = {A / 4:.4f} nm")
print(f"Second-neighbour half difference = {D2:.2f} eV")
print(f"  g with it (opposite sign lowers g) = {slope_d2 - weight_d2:.4f}, "
      f"ratio to g = {(slope_d2 - weight_d2) / g:.3f}")
print(f"Bond susceptibility S = {s_bond:.4f} 1/eV")
print(f"Exchange V = {V_EX:.1f} eV: g is multiplied by {enhancement:.3f}")
print(f"Bare stiffness (spring {SPRING:.0f} per bond) = "
      f"{2 * SPRING:.0f} eV/nm^2")
print(f"Electronic softening, linear hopping = {softening:.0f} eV/nm^2")
print(f"Net stiffness, linear hopping = {stiffness:.0f} eV/nm^2; with exchange "
      f"{net_stiffness(DELTA, V_EX):.0f} eV/nm^2")
print(f"Critical Delta, linear hopping = {critical:.3f} eV; with exchange "
      f"{critical_ex:.3f} eV")
print(f"g at critical Delta, no exchange = {formula_parts(critical)[1]:.3f}")
print(f"Masses used: CH {MASS_CH:.0f} u, N {MASS_N:.0f} u")
print(f"Zero-point rms displacement (one cell, linear hopping) = {sigma:.5f} nm")
print(f"dw/du averaged over it = {slope_zero_point:.4f}, "
      f"ratio to rest value = {slope_zero_point / (n_b + g):.3f}")
print(f"Thermal occupation of upper band edge, {TEMP:.0f} K = {thermal:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Period a = 0.250 nm; hopping t0 = 2.50 eV
Hopping slope alpha = 40.0 eV/nm; Delta = 1.50 eV
Elliptic parameter n = 11.1111
K(-n) = 0.76681, E(-n) = 3.79385
Smallest gap 2 Delta = 3.00 eV
Weight on B, N_B = 0.7441
Transfer part g = 1.9271
Small-Delta limit of g = 2.1221
dw/du for B: formula 2.6712, Berry phase 2.6712
dw/du for A: Berry phase -1.6712
Electronic Born charge of B = -5.342 e
Total Born charge of B, cores +1 = -4.342 e
Shift for u = 0.001 nm: 0.002669 nm
Open-chain shift, same u: 0.002669 nm
Linear-range scale Delta/(2 alpha) = 0.01875 nm
Delta (eV), N_B, g, a alpha/(pi Delta), dw/du from Berry phase:
  3.00  0.8490  0.8119  1.0610  1.6609
  1.50  0.7441  1.9271  2.1221  2.6712
  1.00  0.6895  3.0260  3.1831  3.7155
  0.50  0.6172  6.2650  6.3662  6.8822
  0.25  0.5697  12.6707  12.7324  13.2404
  0.10  0.5337  31.8004  31.8310  32.3341
At Delta = 0.25 eV: 1 - g/limit = 0.004850, log formula 0.004853
Delta = 0.05 eV: 2 alpha u/Delta, transfer shift, arctan law (nm):
  0.5  0.01844  0.01845
  1.0  0.03124  0.03125
  3.0  0.04967  0.04970
Saturation value a/4 = 0.0625 nm
Second-neighbour half difference = 0.10 eV
  g with it (opposite sign lowers g) = 2.1843, ratio to g = 1.133
Bond susceptibility S = 0.2098 1/eV
Exchange V = 1.0 eV: g is multiplied by 1.266
Bare stiffness (spring 2100 per bond) = 4200 eV/nm^2
Electronic softening, linear hopping = 2686 eV/nm^2
Net stiffness, linear hopping = 1514 eV/nm^2; with exchange 801 eV/nm^2
Critical Delta, linear hopping = 0.566 eV; with exchange 1.094 eV
g at critical Delta, no exchange = 5.518
Masses used: CH 13 u, N 14 u
Zero-point rms displacement (one cell, linear hopping) = 0.00566 nm
dw/du averaged over it = 2.5151, ratio to rest value = 0.942
Thermal occupation of upper band edge, 300 K = 6.3e-26
ALL CHECKS PASSED
```
